Appendix A. Polarisation doping in a graded AlₓGa₁₋ₓN layer: the strain term

A.1 Premises and conventions

A Ga-face layer grows along +z, parallel to the +c axis. Its Al fraction x rises linearly from 0 on GaN to x_m = 0.3 over L = 100 nm, so x(z) = x_m z/L. Above it lies a uniform cap of composition x_m in the same strain state, so P is continuous at both ends. The layer is coherent: it keeps the in-plane lattice constant of GaN.

P is the zero-field polarisation along +z. The field-induced part belongs to the permittivity. To first order in strain,

P = P_sp(x) + 2e₃₁ε₁ + e₃₃ε₃, (A1)
P_sp(x) = P₀ − px − qx².

Here ε₁ is the in-plane strain and ε₃ the strain along c, both relative to the unstrained alloy. The coefficients e₃₁ and e₃₃ are the strain derivatives of this same P. The constant P₀ cancels below.

The model assumes p = 0.035 C/m², q = 0.02 C/m², e₃₁ = −0.5 C/m², e₃₃ = 1.0 C/m² and C₁₃ = 100 GPa. For C₃₃ it takes the compiled GaN value, 398 GPa (Oses 2018). All these constants are held independent of x and temperature.

The in-plane strain is modelled as ε₁ = (1 − r)δx, with an assumed mismatch coefficient δ = 0.024. The degree of relaxation r is uniform: r = 0 for a coherent layer and r = 1 for a fully relaxed one. With no stress along c, and field-induced stress set to zero, Hooke's law gives

2C₁₃ε₁ + C₃₃ε₃ = 0, hence ε₃ = −2(C₁₃/C₃₃)ε₁. (A2)

Contacts supply mobile carriers. Dopants and charged traps are absent, and the layer is locally neutral with one carrier type. If the bound charge density ρ = −dP/dz is positive, electrons of density n = ρ/e neutralise it, where e is the elementary charge.

A.2 A wrong attempt

The following derivation is wrong, and so is its answer. It sets

P(z) = P_sp(x(z)). (A3)

Differentiation then gives

n_w(z) = (x_m/eL)(p + 2q x_m z/L), (A4)

and integration over the layer gives

N_w = (p x_m + q x_m²)/e. (A5)

The attempt therefore reports a sheet density of 7.68 × 10¹² cm⁻² and a mean density of 7.68 × 10¹⁷ cm⁻³.

A.3 The symptom

Equation (A5) contains neither δ nor r. It assigns the same charge to a coherent layer and to a relaxed one. By (A1) and (A2), however, their polarisations at equal x differ by

P(r = 0) − P(r = 1) = 2δx(e₃₁ − e₃₃C₁₃/C₃₃).

For this to vanish at x > 0 with δ > 0, e₃₁ would have to equal e₃₃C₁₃/C₃₃. In the model the first is −0.5 C/m² and the second is 0.251 C/m². Their signs are opposite, so the attempt contradicts its premises.

A.4 The faulty line

The fault is (A3). It drops 2e₃₁ε₁ + e₃₃ε₃ although the layer is coherent and therefore strained. Equations (A4) and (A5) follow correctly from that false start.

A.5 Mended derivation

Define g = e₃₃C₁₃/C₃₃ − e₃₁, which is 0.751 C/m² here. Substituting (A2) into (A1) gives

P(x) = P₀ − px − qx² − 2(1 − r)δgx. (A6)

The chain rule, ρ = −(dP/dx)(dx/dz), then yields

n(z) = (x_m/eL)[p + 2(1 − r)δg + 2q x_m z/L]. (A7)

The bracket is positive, so the carriers are electrons. The quadratic term in P(x) makes n linear in z. For r = 0, n rises from 1.33 × 10¹⁸ cm⁻³ at z = 0 to 1.56 × 10¹⁸ cm⁻³ at z = L. No temperature enters (A7).

Integration gives

N = [P(0) − P(x_m)]/e = [p x_m + q x_m² + 2(1 − r)δg x_m]/e. (A8)

The length L has cancelled. Any smooth rising profile with the same end compositions and the same r gives the same N, because the integral of −dP/dz depends on the end values of P.

Reversing the grading at fixed polarity changes the sign of dx/dz. Reversing the polarity at fixed grading changes the sign of P along z. Either change makes ρ negative, and holes neutralise it; both together restore electrons.

A.6 Size of the error

For the coherent layer, (A8) gives N = 1.44 × 10¹³ cm⁻², a mean density of 1.44 × 10¹⁸ cm⁻³. The attempt misses 6.75 × 10¹² cm⁻², or 46.8 % of the model's sheet density.

For a fully relaxed layer, r = 1 removes the strain term and (A8) reduces to (A5). Keeping the coherent strain term there would overstate the sheet density by 88.0 %. 